# A Dose-Conserving Moving-Interface Solver for Dopant Redistribution During Silicon Oxidation

A silicon wafer implanted with boron is placed in steam. An oxide grows and consumes the silicon beneath it, together with the boron in that silicon. The oxide takes up more room than the silicon it replaces, and boron prefers the oxide. How much boron remains in the silicon, and how can the calculation avoid creating or losing any while both layers change thickness?

## The balance at the moving interface

Take one dimension, with $x$ pointing into the silicon. Let $X(t)$ be the oxide thickness. Growing a layer $X$ consumes silicon of thickness $\alpha X$, with $\alpha=0.44$. In the frame of the silicon the interface therefore advances at speed $\alpha\dot X$. The oxide is assumed to be pushed outward rigidly, at velocity $-(1-\alpha)\dot X$.

An observer on the interface sees silicon arriving with velocity $-\alpha\dot X$ and oxide leaving with velocity

$$-(1-\alpha)\dot X-\alpha\dot X=-\dot X .$$

Both carry dopant. Adding diffusion, with constants $D$ in silicon and $D_o$ in oxide, gives the flux relative to the interface, positive toward $+x$. It must be the same on both sides, because the interface stores nothing:

$$F=-D\,\partial_xC-\alpha\dot X\,C=-D_o\,\partial_xC_o-\dot X\,C_o. \tag{1}$$

Local equilibrium is assumed: $C_s=mC_o$ at the interface, where $C_s$ is the concentration on the silicon side and $m$ the segregation coefficient. Replacing $C_o$ by $C_s/m$ in the transport terms of (1) and rearranging gives

$$D\,\partial_xC-D_o\,\partial_xC_o=\left(\frac1m-\alpha\right)\dot X\,C_s. \tag{2}$$

The right side vanishes at $m=1/\alpha=2.273$, not at $m=1$. At that value the oxide holds $C_s/m=\alpha C_s$, which is the dopant of the consumed silicon diluted by the expansion.

## One step by hand

Use arbitrary units and round numbers: $\alpha=\tfrac12$, $m=\tfrac12$, $D=1$, $D_o=0$. A single silicon cell of width $\tfrac32$ has concentration 1, so its content is $\tfrac32$. Its back wall is closed. In a time step $\Delta t=1$ an oxide of thickness 1 grows. The silicon loses width $\tfrac12$ and ends with width 1.

Let $C_1$ be the new mean concentration of the silicon cell. Its centre is half a cell from the interface, so the gradient there is approximately $(C_1-C_s)/\tfrac12=2(C_1-C_s)$. Equation (1) becomes

$$-2(C_1-C_s)-\tfrac12C_s=-\frac{C_s}{1/2}=-2C_s .$$

Collecting terms gives $\tfrac72C_s=2C_1$, so $C_s=\tfrac47C_1$ and $F=-2C_s=-\tfrac87C_1$. The negative sign means that dopant passes from silicon to oxide.

The new silicon content is the old content plus the inflow $F\Delta t$:

$$1\cdot C_1=\tfrac32-\tfrac87C_1\quad\Rightarrow\quad C_1=\tfrac7{10},\qquad C_s=\tfrac25 .$$

The oxide receives $\tfrac87\cdot\tfrac7{10}=\tfrac45$. The total is $\tfrac7{10}+\tfrac45=\tfrac32$, as at the start. The oxide has width 1, so its concentration is $\tfrac45=C_s/m$, as equilibrium requires.

Now make a deliberate error: let oxide leave the interface at $\alpha\dot X$ instead of $\dot X$. The right side of the flux balance becomes $-C_s$, so $\tfrac52C_s=2C_1$ and $F=-\tfrac45C_1$. Then $C_1=\tfrac56$ and the oxide receives $\tfrac23$. The total is again $\tfrac32$, but equilibrium would demand an oxide concentration of $C_s/m=2\cdot\tfrac23=\tfrac43$, while the cell holds $\tfrac23$. Conservation tests the bookkeeping; it does not test the interface law.

## The general scheme

**Silicon cells.** Place the silicon faces at $x_i=s+(L-s)g_i$, where $s$ is the interface position, $L$ the fixed deep wall, and the $g_i$ are fixed numbers rising from 0 to 1. The mesh shrinks with the silicon. For a cell between moving faces $l$ and $r$ with velocities $w_l$ and $w_r$,

$$\frac{d}{dt}\int_l^r C\,dx=w_rC_r-w_lC_l+\int_l^r\partial_tC\,dx .$$

Since $\partial_tC=D\,\partial_x^2C$, the last integral is $D\,\partial_xC|_r-D\,\partial_xC|_l$. The right side is therefore $F_l-F_r$, with $F=-D\,\partial_xC-wC$.

For cells $i$ and $i+1$ of widths $h_i$ and $h_{i+1}$, use

$$F_i=-D\frac{C_{i+1}-C_i}{(h_i+h_{i+1})/2}-w\,[\theta C_i+(1-\theta)C_{i+1}],\qquad \theta=\frac{h_{i+1}}{h_i+h_{i+1}}. \tag{3}$$

The weights interpolate linearly from the cell centres to the face. Set $w$ equal to the face displacement divided by $\Delta t$. Then a cell's width changes by exactly $\Delta t(w_r-w_l)$, and mesh motion by itself cannot disturb a uniform concentration.

**Oxide cells.** The oxide moves rigidly, so its cells can be attached to it. Each step adds one empty cell of width $\Delta X$ at the interface. Between oxide cells there is only diffusion, which is (3) with $w=0$ and $D_o$ in place of $D$. This avoids the numerical smearing that advection through a mesh could cause where $D_o$ is very small.

**Interface.** Let $h_s$ and $h_o$ be the widths of the adjoining cells, with concentrations $C_1$ and $C_N$. Define $g_s=2D/h_s$ and $g_o=2D_o/h_o$. The discrete form of (1) is

$$g_s(C_s-C_1)-\alpha\dot XC_s=-g_o\left(\frac{C_s}{m}-C_N\right)-\dot X\frac{C_s}{m}.$$

Moving all terms in $C_s$ to the left gives

$$C_s=\frac{g_oC_N+g_sC_1}{K},\qquad K=g_s-\alpha\dot X+\frac{g_o+\dot X}{m}. \tag{4}$$

Insert this in $F=(g_s-\alpha\dot X)C_s-g_sC_1$. The coefficient of $C_1$ is $g_s(g_s-\alpha\dot X-K)/K$, and the bracket equals $-(g_o+\dot X)/m$. Hence

$$F=\frac{(g_s-\alpha\dot X)g_o}{K}C_N-\frac{g_s(g_o+\dot X)}{mK}C_1. \tag{5}$$

**Update.** Number all cells from the outer surface to the deep wall. Let $N_i$ be the cell contents and $V_i$ the new widths, and evaluate every flux with the new concentrations:

$$V_iC_i+\Delta t(F_i-F_{i-1})=N_i^{\rm old}. \tag{6}$$

The two outermost fluxes are zero. Each $F_i$ involves two neighbouring cells, so (6) is a tridiagonal linear system. After solving it, compute each transfer $T_i=\Delta t\,F_i$ once, subtract it from cell $i$ and add the same stored number to cell $i+1$.

## Why the dose is conserved, and when concentrations stay positive

Summing (6) over all cells cancels every internal flux, so $\sum V_iC_i=\sum N_i^{\rm old}$ for any mesh and time step for which the system can be solved. A linear solver satisfies (6) only to within a small residual. The transfer update removes that residual from the dose: an inaccurate $T_i$ misplaces dopant but does not create it. What remains is the rounding of the additions and subtractions.

Positivity needs a separate condition. Write $F_i=\ell_iC_i+r_iC_{i+1}$. The matrix $M$ of (6) has off-diagonal elements $M_{i+1,i}=-\Delta t\,\ell_i$ and $M_{i,i+1}=\Delta t\,r_i$, and column $i$ sums to $V_i$. Suppose $\ell_i\ge0$ and $r_i\le0$, so that no off-diagonal element is positive. Suppose also that the old contents are nonnegative but some new concentrations are negative, and sum (6) over the set $S$ of those negative cells:

$$\sum_{j\in S}C_j\sum_{i\in S}M_{ij}+\sum_{j\notin S}C_j\sum_{i\in S}M_{ij}=\sum_{i\in S}N_i^{\rm old}.$$

For $j\in S$ the inner sum is at least $V_j>0$, because only nonpositive elements were left out of the column. The first term is therefore negative. The second is not positive, and the right side is not negative. This is a contradiction, so no concentration is negative, apart from rounding.

From (3), $\ell_i\ge0$ requires $wh_{i+1}\le2D$. From (5), the interface coefficients have these signs if

$$\frac{\alpha\dot Xh_s}{2D}\le1, \tag{7}$$

which also makes $K$ positive. These conditions are sufficient. In a one-step test with all dopant initially in the oxide at unit concentration, a coarse silicon mesh gave 3.157 for the ratio in (7) and a lowest concentration of $-1.2\times10^{-4}$. That mesh also violated the condition $wh_{i+1}\le2D$ inside the silicon. A finer mesh gave a ratio of 0.060 and no negative value.

## Checking the interface law

An independent solution is needed, since even the wrong law conserves dose. Let the oxide grow from zero thickness as $X=\sqrt{Bt}$ on silicon of uniform concentration $C_B$. In the silicon try

$$C=C_B+a\,\operatorname{erfc}\frac{x}{2\sqrt{Dt}},$$

which solves the diffusion equation. At the interface $x=\alpha\sqrt{Bt}$ the argument is constant, $\lambda=(\alpha/2)\sqrt{B/D}$, so $C_s=C_B+a\operatorname{erfc}\lambda$ is constant too. Every new oxide layer is then born with the same concentration $C_s/m$. The oxide is uniform, has no gradient, and satisfies the closed outer surface for any $D_o$.

With $\partial_xC=-a\,e^{-\lambda^2}/\sqrt{\pi Dt}$ at the interface and $\dot X=\tfrac12\sqrt{B/t}$, equation (2) reads

$$-a\sqrt{\frac{D}{\pi t}}\,e^{-\lambda^2}=\left(\frac1m-\alpha\right)\frac12\sqrt{\frac Bt}\,C_s .$$

The time cancels, leaving $a=-\beta C_s$. Substitution in $C_s=C_B+a\operatorname{erfc}\lambda$ gives

$$\frac{C_s}{C_B}=\frac1{1+\beta\operatorname{erfc}\lambda},\qquad \beta=\left(\frac1m-\alpha\right)\frac{\sqrt B}{2}\sqrt{\frac{\pi}{D}}\,e^{\lambda^2}. \tag{8}$$

For slow growth, $B\ll D$, $\beta$ tends to zero and $C_s\to C_B$: diffusion evens out the silicon. For fast growth, $\operatorname{erfc}\lambda\to e^{-\lambda^2}/(\lambda\sqrt\pi)$. Then $\beta\operatorname{erfc}\lambda\to(1/m-\alpha)/\alpha$ and $C_s\to\alpha mC_B$. The oxide concentration is then $\alpha C_B$, so the oxide holds just the dopant of the silicon it consumed.

Take $B=0.50\ \mu\mathrm{m^2/h}$ and $D=1.5\times10^{-13}\ \mathrm{cm^2/s}$, which is $0.054\ \mu\mathrm{m^2/h}$. Then $\lambda=0.22\sqrt{0.50/0.054}=0.669$ and $\operatorname{erfc}\lambda=0.344$. For $m=0.3$, $\beta=12.21$ and

$$\frac{C_s}{C_B}=\frac1{1+12.21\times0.344}=0.192 .$$

The solver, started from the exact profile of a thin oxide and run to $X=0.50\ \mu$m, gives 0.1923 both for a very small $D_o$ and for $D_o=D$. For $m=10$ the silicon side accumulates dopant: (8) gives 1.974 and the solver 1.974. With the wrong outflow speed $\alpha\dot X$, the same run for $m=0.3$ and $D_o=0$ gives 0.402, about twice the correct value, while its dose again shows no loss.

Because the oxide is uniform, this case cannot test diffusion through it. A second solution can. Let a thick, dopant-free oxide be present at the start, and let the added thickness be $\kappa\sqrt t$. Measure $y$ in the oxide frame from the original interface, positive toward the silicon, and take $C_o=P\operatorname{erfc}[-y/(2\sqrt{D_ot})]$. This is valid while dopant has not reached the outer surface. With $\eta_s=\alpha\kappa/(2\sqrt D)$ and $\eta_o=\kappa/(2\sqrt{D_o})$, equilibrium and (2) become

$$C_s=C_B+a\operatorname{erfc}\eta_s=mP\operatorname{erfc}(-\eta_o),$$

$$-a\sqrt{\frac D\pi}\,e^{-\eta_s^2}-P\sqrt{\frac{D_o}\pi}\,e^{-\eta_o^2}=\left(\frac1m-\alpha\right)\frac\kappa2C_s .$$

These are two linear equations for $a$ and $P$. For $m=0.3$ and $D_o=D$, sum the absolute errors of all cell contents and divide by the exact dopant content of the oxide. The result is $7.6\times10^{-3}$ with 20 steps and $9.6\times10^{-4}$ with 160, when the mesh is refined in proportion. Each doubling nearly halves the error, so the scheme is first order under this joint refinement, as the implicit time step (6) leads one to expect.

## Boron under a steam oxide

Let the growth law be $\dot X=B/(A+2X)$. Integrating $(A+2X)\,dX=B\,dt$ from thickness $X_0$ gives

$$X^2+AX=X_0^2+AX_0+Bt .$$

Equal increments $\Delta X$ are convenient. Subtracting this law at two successive thicknesses gives the time step $\Delta t=\Delta X(A+X_{\rm old}+X_{\rm new})/B$.

Take $A=0.11\ \mu$m, $X_0=0.002\ \mu$m and $t=0.50$ h, with $B$ and $D$ as above, $m=0.3$ and $D_o=3\times10^{-17}\ \mathrm{cm^2/s}$. Then

$$X=-0.055+\sqrt{0.055^2+0.002^2+0.11\times0.002+0.25}=0.448\ \mu\mathrm m .$$

The silicon consumed is $0.44\times(0.4482-0.002)=0.196\ \mu$m. The implant is a Gaussian centred at $0.30\ \mu$m with straggle $0.07\ \mu$m and dose $1.00\times10^{13}\ \mathrm{cm^{-2}}$.

After 450 steps the oxide holds $4.60\times10^{12}\ \mathrm{cm^{-2}}$ and the silicon $5.40\times10^{12}\ \mathrm{cm^{-2}}$, so 46% of the boron has left the silicon. The interface never reached the implant centre, but the diffusion length $2\sqrt{Dt}=2\sqrt{0.054\times0.50}=0.33\ \mu$m exceeds the remaining distance. The silicon-side interface concentration is $3.9\times10^{16}\ \mathrm{cm^{-3}}$. Dividing by 0.3 gives $1.3\times10^{17}\ \mathrm{cm^{-3}}$ on the oxide side. The silicon peak, also $1.3\times10^{17}\ \mathrm{cm^{-3}}$, lies $0.19\ \mu$m below the interface; for $m<1/\alpha$ and negligible $D_o$, (2) makes the concentration rise away from the interface, so the peak must lie inside the silicon.

The dose drift, relative to the initial dose, is $-1.6\times10^{-16}$ with the transfer update. It is $9.6\times10^{-16}$ if the contents are taken directly from the linear solution. Both are at roundoff level, so in this example the transfer update is a safeguard rather than a necessity. Conservation does not measure accuracy, however. That is judged by doubling the numbers of steps and silicon cells, which moves the oxide share from 45.97% to 46.00%. The largest value of the ratio in (7) is 0.026.

These parameters are rough typical values for boron in steam near 1100 °C, and their uncertainty outweighs the numerical error. Real oxidation injects silicon interstitials, which speed boron diffusion and break the assumption of constant $D$. A trial factor of 1.5 on $D$, with all else fixed, raises the oxide share to 50%. Taking $m=0.5$ instead lowers it to 43%. Hydrogen can speed boron diffusion in oxide, but a trial factor of 100 on $D_o$ changes the share by less than the refinement does. If the outer surface is also made a perfect sink, 0.02 to 0.03% of the dose escapes. This loss is sensitive to $D_o$: at $D_o=2\times10^{-14}\ \mathrm{cm^2/s}$ it is 0.6%, with 45% left in the oxide. The initial peak, $5.7\times10^{17}\ \mathrm{cm^{-3}}$, is well below the rough intrinsic carrier density of $10^{19}\ \mathrm{cm^{-3}}$. If $D$ is proportional to the hole density, doping and the internal field together raise it by about 6% at that peak. Finite reaction rates at the interface and dopant clustering are not sized here. For $m$ between 0.3 and 0.5, and $D$ between one and 1.5 times the value used, the model thus supports the statement that roughly 40 to 50% of the boron is lost to the oxide, not a third digit. A $D$ outside that range can move the share outside these bounds: doubling it at $m=0.3$ gives 53%. A larger $m$ would lower the share further. The numerical output gives the remaining values.

## Table of computed values

```
INPUTS (material values rough)
alpha = 0.440; neutral m = 2.273
A = 0.11 um; B = 0.50 um^2/h
D_si = 1.50e-13 cm2/s; D_ox = 3.00e-17 cm2/s
boron segregation coefficient m = 0.30
UNIFORM SUBSTRATE, PARABOLIC GROWTH TO 0.50 um
m=0.3: lambda=0.6694, beta=12.2141
  exact C_s/C_B = 0.19235
  solver, rough D_ox: 0.19235
  solver, D_ox = D_si: 0.19234
m=10.0: lambda=0.6694, beta=-1.4353
  exact C_s/C_B = 1.97402
  solver, rough D_ox: 1.97424
  solver, D_ox = D_si: 1.97428
expansion omitted, m=0.3: C_s/C_B = 0.40152
  its relative dose drift = 0.0e+00
TWO-PHASE EXACT SOLUTION, CONVERGENCE
  20 steps: relative L1 error = 7.589e-03
  40 steps: relative L1 error = 3.811e-03
  80 steps: relative L1 error = 1.910e-03
 160 steps: relative L1 error = 9.561e-04
observed order = 0.998
neutral m: largest silicon deviation = 2.1e-14
POSITIVITY TEST (one step)
alpha X' h/(2D)=3.157: min C=-1.2e-04
alpha X' h/(2D)=0.060: min C=1.2e-96
BORON EXAMPLE
implant depth 0.30 um, straggle 0.07 um
time 0.50 h; initial oxide 0.002 um
final oxide 0.4482 um; Si used 0.1963 um
initial boron in silicon = 9.99991e+12 cm^-2
final boron in oxide = 4.5972e+12 cm^-2
final boron in silicon = 5.4027e+12 cm^-2
fraction in oxide = 45.97 %
interface C_si = 3.8912e+16 cm^-3
interface C_ox = 1.2971e+17 cm^-3
silicon peak = 1.3373e+17 cm^-3
peak depth below interface = 0.188 um
steps = 450; max alpha X' h/(2D) = 0.0260
relative drift, flux update = -1.6e-16
relative drift, solve only = 9.6e-16
refined: oxide fraction = 46.00 %
refined: interface C_si = 3.8898e+16 cm^-3
NEGLECTED EFFECTS AND PARAMETER UNCERTAINTY
D_si x 1.5 (oxidation): in oxide 50.33 %, escaped 0.00 %
D_ox x 100 (hydrogen): in oxide 45.96 %, escaped 0.00 %
same, open surface: in oxide 45.94 %, escaped 0.02 %
m = 0.5: in oxide 42.85 %, escaped 0.00 %
expansion omitted: in oxide 40.67 %, escaped 0.00 %
initial peak 5.699e+17 cm^-3; rough n_i 1e+19 cm^-3
doping and field factor on D = 1.058
```
